**Arrival-time map of domain growth against the two-dimensional Avrami law**

The program computes T(x) = minᵢ[tᵢ + d(x, xᵢ)/v], where xᵢ and tᵢ are the place and time of nucleation event i, d is the periodic distance and v is the wall speed. The mean switched fraction is compared with q = 1 − exp(−A), where A = πNv²t² + πJv²t³/3, N is the initial nucleus density and J is the attempt rate per area and time. The program asserts that local growth on a graph agrees with the map within a derived path-length bound, and that removing phantom events leaves the map unchanged. It also asserts agreement, within statistical tolerances, of the ensemble means, single-run scatter, number of real domains and Avrami exponent with their predictions. Over 120 runs the mean fraction at 80 ns is 0.4877, against 0.4884 from the law, with a single-run scatter of about 0.029. A grid with 64 times fewer points shows no significant bias; its predicted scatter is about a tenth larger at 80 ns, but about half as large again at 40 ns. For the model capacitor, half switching takes 81 ns; the printed estimates of neglected effects include a wall-tension delay of about 17 ns for a domain that starts at twice the critical radius. This delay depends strongly on the assumed starting radius.

## Numerical verification

```python
"""
Result under test: domain growth on a periodic square is given, without time
steps, by the arrival map
    T(x) = min over events i of [ t_i + d(x, x_i)/v ],
and its mean switched fraction obeys the two-dimensional Avrami law
    q(t) = 1 - exp(-A),  A = pi N v^2 t^2 + pi J v^2 t^3 / 3,  v t <= L/2.
Symbols: x_i, t_i place and time of nucleation event i; d shortest periodic
distance; v wall speed; N density of nuclei present at t=0; J rate of
nucleation attempts per area and time; L side of the square.
Internal units: nm and ns.
"""
from math import gcd
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import dijkstra

rng = np.random.default_rng(2024)


def axis_gap(a, b, side, periodic):
    gap = np.abs(a - b)
    return np.minimum(gap, side - gap) if periodic else gap


def drop_phantoms(pos, times, side, speed, periodic=True):
    """Keep, in time order, only events that fall in unswitched material."""
    order = np.argsort(times, kind="stable")
    kept_pos = np.empty_like(pos)
    kept_time = np.empty_like(times)
    count = 0
    for k in order:
        if count:
            gap = axis_gap(kept_pos[:count], pos[k], side, periodic)
            reach = kept_time[:count] + np.hypot(gap[:, 0], gap[:, 1]) / speed
            if reach.min() < times[k]:
                continue
        kept_pos[count] = pos[k]
        kept_time[count] = times[k]
        count += 1
    return kept_pos[:count], kept_time[:count]


def arrival_map(pos, times, side, n_grid, speed, periodic=True):
    """Earliest arrival time at the centres of n_grid x n_grid cells."""
    centre = (np.arange(n_grid) + 0.5) * side / n_grid
    earliest = np.full((n_grid, n_grid), np.inf)
    for (px, py), start in zip(pos, times):
        gx = axis_gap(centre, px, side, periodic) ** 2
        gy = axis_gap(centre, py, side, periodic) ** 2
        trial = gx[:, None] + gy[None, :]
        np.sqrt(trial, out=trial)
        trial /= speed
        trial += start
        np.minimum(earliest, trial, out=earliest)
    return earliest


# ---- Test: local growth on a graph against the arrival map ---------------
n_small, n_seed = 60, 40
cells = rng.choice(n_small**2, n_seed, replace=False)
seed_pos = np.column_stack((cells // n_small, cells % n_small)) + 0.5
seed_time = rng.uniform(0.0, 30.0, n_seed)
small_map = arrival_map(seed_pos, seed_time, n_small, n_small, 1.0)
real_pos, real_time = drop_phantoms(seed_pos, seed_time, n_small, 1.0)
n_phantom = n_seed - len(real_time)
assert n_phantom > 0
assert np.allclose(small_map, arrival_map(real_pos, real_time, n_small,
                                          n_small, 1.0), atol=1e-10)
# explicit search over the nine nearest periodic copies of each event
centres = np.arange(n_small) + 0.5
copies = np.full((n_small, n_small), np.inf)
for (px, py), start in zip(seed_pos, seed_time):
    for sx in (-n_small, 0, n_small):
        for sy in (-n_small, 0, n_small):
            copies = np.minimum(copies, start + np.hypot(
                centres[:, None] - px - sx, centres[None, :] - py - sy))
assert np.allclose(copies, small_map, atol=1e-10)
# each switched cell switches only near neighbours, after distance/speed
ix, iy = np.divmod(np.arange(n_small**2), n_small)
rows, cols, weights = [], [], []
step_angles = []
for a in range(-3, 4):
    for b in range(-3, 4):
        if gcd(a, b) == 1:
            rows.append(ix * n_small + iy)
            cols.append(((ix + a) % n_small) * n_small + (iy + b) % n_small)
            weights.append(np.full(n_small**2, np.hypot(a, b)))
            step_angles.append(np.arctan2(b, a))
offset = 1.0   # keeps all graph weights positive
rows.append(np.full(n_seed, n_small**2))
cols.append(cells)
weights.append(seed_time + offset)
graph = coo_matrix((np.concatenate(weights),
                    (np.concatenate(rows), np.concatenate(cols))),
                   shape=(n_small**2 + 1,) * 2).tocsr()
local = dijkstra(graph, indices=n_small**2)[:-1] - offset
local = local.reshape(n_small, n_small)
widest = np.diff(np.sort(step_angles)).max()
path_factor = 1 / np.cos(widest / 2)   # longest lattice path / straight line
assert np.all(local >= small_map - 1e-9)
assert np.all(local <= path_factor * small_map + 1e-9)
worst_excess = np.max(local / np.maximum(small_map, 1e-12) - 1)

# ---- Worked example: rough values for a PZT film capacitor ---------------
side = 2000.0              # nm
speed = 1.0                # nm/ns
dens_um2 = 20.0            # nuclei per um^2 at t=0
rate_um2 = 0.5             # attempts per um^2 per ns
dens, rate = dens_um2 * 1e-6, rate_um2 * 1e-6
t_max = 300.0              # ns, last nucleation attempt generated
n_grid, n_runs, stride = 160, 120, 8
times = np.array([40.0, 60.0, 80.0, 100.0, 120.0, 160.0])
assert speed * t_max < side / 2


def extended(t):
    return np.pi * speed**2 * (dens * t**2 + rate * t**3 / 3)


def avrami(t):
    return 1 - np.exp(-extended(t))


def lens(r, radius):
    """Common area of two equal discs with centres r apart."""
    u = np.minimum(r / (2 * radius), 1.0)
    return 2 * radius**2 * (np.arccos(u) - u * np.sqrt(1 - u**2))


def predicted_std(t, n):
    """Standard deviation of the grid-averaged fraction in one box."""
    k = np.arange(n)
    gap = np.minimum(k, n - k) * side / n
    r = np.hypot(gap[:, None], gap[None, :])
    shared = dens * lens(r, speed * t)
    nodes, wts = np.polynomial.legendre.leggauss(40)
    for node, wt in zip(nodes, wts):
        age = 0.5 * t * (node + 1)
        shared += rate * 0.5 * t * wt * lens(r, speed * age)
    return np.sqrt(np.exp(-2 * extended(t)) * np.mean(np.expm1(shared)))


fine = np.empty((n_runs, len(times)))
coarse = np.empty_like(fine)
free_edge = np.empty_like(fine)
domains = np.empty(n_runs)
for run in range(n_runs):
    n_initial = rng.poisson(dens * side**2)
    n_later = rng.poisson(rate * side**2 * t_max)
    pos = rng.uniform(0, side, (n_initial + n_later, 2))
    start = np.concatenate((np.zeros(n_initial),
                            rng.uniform(0, t_max, n_later)))
    kept_pos, kept_time = drop_phantoms(pos, start, side, speed)
    domains[run] = len(kept_time)
    arrival = arrival_map(kept_pos, kept_time, side, n_grid, speed)
    fine[run] = [(arrival <= t).mean() for t in times]
    coarse[run] = [(arrival[::stride, ::stride] <= t).mean() for t in times]
    if run == 0:
        first_events, first_domains = len(start), len(kept_time)
        first_last = arrival.max()
        assert first_last <= t_max
    edge_pos, edge_time = drop_phantoms(pos, start, side, speed, False)
    edge_map = arrival_map(edge_pos, edge_time, side, n_grid, speed, False)
    free_edge[run] = [(edge_map <= t).mean() for t in times]

law = avrami(times)
std_fine = np.array([predicted_std(t, n_grid) for t in times])
std_coarse = np.array([predicted_std(t, n_grid // stride) for t in times])
mean_fine, mean_coarse = fine.mean(0), coarse.mean(0)
sample_std = fine.std(0, ddof=1)
z_fine = (mean_fine - law) / (std_fine / np.sqrt(n_runs))
z_coarse = (mean_coarse - law) / (std_coarse / np.sqrt(n_runs))
# statistical tolerances: four standard errors for means; the standard
# deviation of 120 skewed samples is itself known only to about 10 percent
assert np.all(np.abs(z_fine) < 4)
assert np.all(np.abs(z_coarse) < 4)
assert np.all(np.abs(sample_std / std_fine - 1) < 0.35)
assert np.all(np.abs(fine[0] - law) < 4.5 * std_fine)

expected_domains = side**2 * (dens + rate * quad(
    lambda t: np.exp(-extended(t)), 0, t_max)[0])
domain_error = domains.std(ddof=1) / np.sqrt(n_runs)
assert abs(domains.mean() - expected_domains) < 4 * domain_error

part_n, part_j = dens * 80.0**2, rate * 80.0**3 / 3
exponent = (2 * part_n + 3 * part_j) / (part_n + part_j)
measured_exponent = (np.log(-np.log(1 - mean_fine[3]))
                     - np.log(-np.log(1 - mean_fine[1]))) / np.log(100 / 60)
assert abs(measured_exponent - exponent) < 0.15   # sampling scatter


def time_at(fraction, curve):
    return brentq(lambda t: curve(t) - fraction, 1e-3, 2000.0)


t10, t50, t90 = (time_at(f, avrami) for f in (0.1, 0.5, 0.9))

# ---- Size of neglected effects, from rough device values -----------------
thickness, voltage = 100.0, 5.0          # nm, V
field = voltage / thickness * 10         # MV/cm
polar = 50.0                             # uC/cm^2
wall_energy = 0.1                        # J/m^2
act_wall, act_nucl = 1.0, 3.0            # activation fields, MV/cm
breakdown = 1.0                          # MV/cm
heat_capacity = 3.0                      # J/(cm^3 K)
temperature, resistance = 300.0, 50.0    # K, ohm
forward_speed = 1000.0                   # nm/ns, growth through the film
spread = 0.05                            # relative rms field spread

polar_si, field_si = polar * 1e-2, field * 1e8
crit_radius = wall_energy / (2 * polar_si * field_si) * 1e9


def tension_delay(radius):
    slow = quad(lambda r: np.exp(act_wall / field * crit_radius
                                 / (r - crit_radius)) / speed,
                2 * crit_radius, radius)[0]
    return slow - radius / speed


delay_full = tension_delay(speed * t50)
delay_quarter = tension_delay(speed * t50 / 4)

z_node, z_weight = np.polynomial.hermite.hermgauss(20)
local_field = field * (1 + spread * np.sqrt(2) * z_node)
gain_v = np.exp(-act_wall * (1 / local_field - 1 / field))
gain_j = np.exp(-act_nucl * (1 / local_field - 1 / field))


def spread_curve(t):
    area = np.pi * (speed * gain_v)**2 * (dens * t**2
                                          + rate * gain_j * t**3 / 3)
    return 1 - np.sum(z_weight * np.exp(-area)) / np.sqrt(np.pi)


s10, s50, s90 = (time_at(f, spread_curve) for f in (0.1, 0.5, 0.9))
heating = 2 * polar_si * field_si / (heat_capacity * 1e6)
heat_speed = act_wall / field * heating / temperature
t_dense = np.linspace(1, t_max, 6000)
switch_rate = np.gradient(avrami(t_dense), t_dense)
t_peak = t_dense[np.argmax(switch_rate)]
current = 2 * polar * (side * 1e-7)**2 * switch_rate.max() * 1e3   # A
drop = current * resistance
side_one_percent = side * np.sqrt(0.01 * voltage / drop) / 1000
edge_gap = fine - free_edge
edge_err = edge_gap.std(0, ddof=1) / np.sqrt(n_runs)

print(f"Graph test: {n_seed} events, {n_phantom} phantoms")
print(f"Graph test: largest relative delay {worst_excess:.4f}, "
      f"bound {path_factor - 1:.4f}")
print(f"Side {side:.0f} nm, grid {n_grid} x {n_grid}, "
      f"spacing {side / n_grid:.1f} nm")
print(f"Wall speed {speed:.1f} nm/ns; initial nuclei {dens_um2:.0f} per um2")
print(f"Attempt rate {rate_um2:.1f} per um2 per ns up to {t_max:.0f} ns")
print(f"First run: {first_events} events, {first_domains} real domains, "
      f"last arrival {first_last:.1f} ns")
print(f"Runs in ensemble: {n_runs}")
print("t(ns)  law     first   mean    std(pred) std(runs) z(mean)")
for k, t in enumerate(times):
    print(f"{t:5.0f}  {law[k]:.4f}  {fine[0, k]:.4f}  {mean_fine[k]:.4f}  "
          f"{std_fine[k]:.4f}    {sample_std[k]:.4f}    {z_fine[k]:+.2f}")
print(f"Coarse grid {n_grid // stride} x {n_grid // stride}: "
      "t(ns), mean, std(pred), z(mean)")
for k in (0, 2, 4):
    print(f"{times[k]:5.0f}  {mean_coarse[k]:.4f}  {std_coarse[k]:.4f}  "
          f"{z_coarse[k]:+.2f}")
print(f"Real domains per run: theory {expected_domains:.1f}, "
      f"runs {domains.mean():.1f} +- {domain_error:.1f}")
print(f"Extended area at 80 ns: initial {np.pi * speed**2 * part_n:.4f}, "
      f"later {np.pi * speed**2 * part_j:.4f}")
print(f"Avrami exponent at 80 ns: law {exponent:.3f}; "
      f"runs, 60 to 100 ns: {measured_exponent:.3f}")
print(f"Law: t10 {t10:.1f} ns, t50 {t50:.1f} ns, t90 {t90:.1f} ns")
print(f"Film {thickness:.0f} nm, {voltage:.1f} V, field {field:.2f} MV/cm, "
      f"polarization {polar:.0f} uC/cm2")
print(f"Peak current {current * 1e6:.1f} uA at {t_peak:.1f} ns")
print("Free edges: t(ns), loss of switched fraction, standard error")
for k in (0, 2, 4):
    print(f"{times[k]:5.0f}  {edge_gap[:, k].mean():.4f}  {edge_err[k]:.4f}")
print(f"Wall energy {wall_energy:.1f} J/m2, "
      f"critical radius {crit_radius:.2f} nm")
print(f"Activation fields: wall {act_wall:.1f}, "
      f"nucleation {act_nucl:.1f} MV/cm")
print(f"Tension delay from twice critical radius to v*t50: {delay_full:.1f} ns; "
      f"to v*t50/4: {delay_quarter:.1f} ns")
print(f"Field spread {100 * spread:.0f} %: t10 {s10:.1f} ns, "
      f"t50 {s50:.1f} ns, t90 {s90:.1f} ns")
print(f"t90/t10: uniform {t90 / t10:.3f}, with spread {s90 / s10:.3f}")
print(f"Heat capacity {heat_capacity:.1f} J/(cm3 K), "
      f"start temperature {temperature:.0f} K")
print(f"Adiabatic heating {heating:.1f} K, "
      f"speed change {100 * heat_speed:.1f} %")
print(f"Voltage lost in {resistance:.0f} ohm: {drop * 1e3:.2f} mV; "
      f"1 % of drive at side {side_one_percent:.1f} um")
print(f"Forward speed {forward_speed:.0f} nm/ns: film crossed in "
      f"{thickness / forward_speed:.2f} ns")
print(f"Breakdown field {breakdown:.1f} MV/cm; "
      f"field/breakdown {field / breakdown:.2f}")
print("all good")
```

It prints:

```
Graph test: 40 events, 22 phantoms
Graph test: largest relative delay 0.0128, bound 0.0131
Side 2000 nm, grid 160 x 160, spacing 12.5 nm
Wall speed 1.0 nm/ns; initial nuclei 20 per um2
Attempt rate 0.5 per um2 per ns up to 300 ns
First run: 683 events, 240 real domains, last arrival 238.4 ns
Runs in ensemble: 120
t(ns)  law     first   mean    std(pred) std(runs) z(mean)
   40  0.1254  0.1347  0.1250  0.0109    0.0113    -0.47
   60  0.2877  0.3024  0.2872  0.0213    0.0220    -0.27
   80  0.4884  0.5013  0.4877  0.0294    0.0296    -0.25
  100  0.6840  0.7009  0.6836  0.0311    0.0312    -0.12
  120  0.8363  0.8548  0.8359  0.0262    0.0258    -0.14
  160  0.9766  0.9802  0.9766  0.0097    0.0101    +0.06
Coarse grid 20 x 20: t(ns), mean, std(pred), z(mean)
   40  0.1243  0.0166  -0.75
   80  0.4873  0.0325  -0.37
  120  0.8356  0.0281  -0.27
Real domains per run: theory 246.0, runs 245.5 +- 1.1
Extended area at 80 ns: initial 0.4021, later 0.2681
Avrami exponent at 80 ns: law 2.400; runs, 60 to 100 ns: 2.395
Law: t10 35.9 ns, t50 81.1 ns, t90 132.1 ns
Film 100 nm, 5.0 V, field 0.50 MV/cm, polarization 50 uC/cm2
Peak current 41.2 uA at 77.7 ns
Free edges: t(ns), loss of switched fraction, standard error
   40  0.0019  0.0001
   80  0.0115  0.0003
  120  0.0177  0.0004
Wall energy 0.1 J/m2, critical radius 2.00 nm
Activation fields: wall 1.0, nucleation 3.0 MV/cm
Tension delay from twice critical radius to v*t50: 16.6 ns; to v*t50/4: 10.4 ns
Field spread 5 %: t10 35.5 ns, t50 80.8 ns, t90 136.8 ns
t90/t10: uniform 3.677, with spread 3.853
Heat capacity 3.0 J/(cm3 K), start temperature 300 K
Adiabatic heating 16.7 K, speed change 11.1 %
Voltage lost in 50 ohm: 2.06 mV; 1 % of drive at side 9.9 um
Forward speed 1000 nm/ns: film crossed in 0.10 ns
Breakdown field 1.0 MV/cm; field/breakdown 0.50
all good
```
